# Elastically Preferred Directions of Composition Waves in Cubic Alloys: test program

```python
"""Coherent elastic energy of composition waves in a cubic alloy.

Result under test: with uniform moduli and stress-free strain eta*dc*identity,
a wave along unit vector n costs eta^2 * Y(n) * <dc^2> per volume.  For Zener
ratio A = 2 C44/(C11-C12) > 1, Y is least on <100>, where
Y = (C11+2 C12)(C11-C12)/C11, and greatest on <111>; for A < 1 they exchange.
Moduli are tuples (C11, C12, C44) in GPa; lengths in nm; energies in eV.
x is the Pt fraction, omega the regular-solution energy per atom.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge

rng = np.random.default_rng(7)
KB = k_joule / charge                  # eV/K
GPA_NM3 = 1e9 * 1e-27 / charge         # eV in one GPa nm^3
IDENT = np.array([1.0, 1, 1, 0, 0, 0])
AXES = {"100": np.array([1.0, 0, 0]),
        "110": np.array([1.0, 1, 0]) / np.sqrt(2),
        "111": np.array([1.0, 1, 1]) / np.sqrt(3)}


def stiffness(c):
    """6x6 stiffness in the orthonormal (Mandel) strain basis."""
    m = np.zeros((6, 6))
    m[:3, :3] = c[1]
    m[range(3), range(3)] = c[0]
    m[range(3, 6), range(3, 6)] = 2 * c[2]
    return m


def strain_columns(n):
    """Columns are the strains sym(n u) for u along x, y, z."""
    cols = []
    for u in np.eye(3):
        s = (np.outer(n, u) + np.outer(u, n)) / 2
        r = np.sqrt(2)
        cols.append([s[0, 0], s[1, 1], s[2, 2],
                     r * s[1, 2], r * s[0, 2], r * s[0, 1]])
    return np.array(cols).T


def y_direct(n, c):
    """Y from its definition: least elastic energy over displacements."""
    root = np.linalg.cholesky(stiffness(c)).T
    a, b = root @ strain_columns(n), root @ IDENT
    u = np.linalg.lstsq(a, b, rcond=None)[0]
    return 0.5 * np.sum((a @ u - b) ** 2)


def y_formula(n, c):
    """Closed form, written without divisions that fail for A >= 2."""
    c11, c12, c44 = c
    q = np.asarray(n) ** 2
    d = c44 - (2 * c44 - c11 + c12) * q
    num = q[0]*d[1]*d[2] + q[1]*d[0]*d[2] + q[2]*d[0]*d[1]
    t = c11 + 2 * c12
    return 0.5 * t * (3 - t * num / (np.prod(d) + (c12 + c44) * num))


def y_longitudinal(n, c):
    """Approximation that forces the displacement to lie along n."""
    q = np.asarray(n) ** 2
    pairs = q[0]*q[1] + q[1]*q[2] + q[2]*q[0]
    t = c[0] + 2 * c[1]
    return 0.5*t*(3 - t/(c[0] + 2*(2*c[2] - c[0] + c[1])*pairs))


def y_cube_axis(c):
    return (c[0] + 2 * c[1]) * (c[0] - c[1]) / c[0]


def zener(c):
    return 2 * c[2] / (c[0] - c[1])


def random_directions(count):
    v = rng.normal(size=(count, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


# ---- Extrema of Y for random stable cubic crystals, from the definition
ratios = [0.3, 0.6, 0.9, 1.0, 1.05, 1.5, 2.0, 2.5, 4.0, 8.0]
for ratio in ratios:
    bulk, shear = rng.uniform(30, 300), rng.uniform(5, 80)
    c = (bulk + 4*shear/3, bulk - 2*shear/3, ratio*shear)
    dirs = random_directions(200)
    vals = np.array([y_direct(n, c) for n in dirs])
    assert np.allclose(vals, [y_formula(n, c) for n in dirs], rtol=1e-8)
    longi = np.array([y_longitudinal(n, c) for n in dirs])
    assert np.all(longi >= vals * (1 - 1e-9))
    for n in AXES.values():
        assert np.isclose(y_longitudinal(n, c), y_direct(n, c), rtol=1e-8)
    y100, y111 = y_direct(AXES["100"], c), y_direct(AXES["111"], c)
    assert np.isclose(y100, y_cube_axis(c), rtol=1e-9)
    if ratio == 1.0:
        assert np.allclose(vals, y100, rtol=1e-8)
    else:
        low, high = (y100, y111) if ratio > 1 else (y111, y100)
        assert np.all(vals >= low*(1 - 1e-9))
        assert np.all(vals <= high*(1 + 1e-9))
    if ratio > 1:
        away = np.max(np.abs(dirs), axis=1) < np.cos(np.radians(5))
        assert np.all(vals[away] > y100 * (1 + 1e-6))
    # Pair-sum identity behind the proof, and the sign of the form
    for n in dirs[:30]:
        cols = strain_columns(n)
        form = cols.T @ stiffness(c) @ cols - c[0]*np.outer(n, n)
        u = rng.normal(size=3)
        pair_sum = sum(c[2]*((n[i]*u[j])**2 + (n[j]*u[i])**2)
                       - 2*(c[0]-c[1]-c[2])*n[i]*n[j]*u[i]*u[j]
                       for i, j in ((0, 1), (0, 2), (1, 2)))
        assert np.isclose(u @ form @ u, pair_sum, rtol=1e-8, atol=1e-7)
        if ratio >= 1:
            assert np.linalg.eigvalsh(form)[0] > -1e-9 * c[0]

# ---- Inputs of the example: rough typical values for an Au-Pt film
gold, platinum = (190.0, 160.0, 42.0), (350.0, 250.0, 76.0)
alloy = tuple((p + q) / 2 for p, q in zip(gold, platinum))
eta, a_lat, omega = -0.04, 0.400, 0.26
temp, thick, amp, film_strain = 900.0, 200.0, 0.10, 0.002
diff_pre, diff_act = 1e-5, 2.35        # m^2/s, eV
softening = 0.20
vol = a_lat**3 / 4
Y = {name: y_formula(n, alloy) for name, n in AXES.items()}
cost = {name: eta**2 * y * vol * GPA_NM3 for name, y in Y.items()}

# ---- Waves decouple: real-space minimisation for a three-wave field
g1 = np.arange(8) * 2 * np.pi / 8
pts = np.array(np.meshgrid(g1, g1, g1, indexing="ij")).reshape(3, -1).T
waves = [((1, 0, 0), 0.7, 0.3), ((1, 1, 0), 0.5, 1.1), ((1, 2, 1), 0.9, 2.0)]
root = np.linalg.cholesky(stiffness(alloy)).T
field = sum(s * np.cos(pts @ np.array(q) + ph) for q, s, ph in waves)
columns = [np.tile(root[:, j], len(pts)) for j in range(6)]
for q in [w[0] for w in waves] + [(0, 1, 0), (0, 1, 1)]:
    basis = root @ strain_columns(np.array(q, float))
    for wave in (np.cos(pts @ np.array(q)), np.sin(pts @ np.array(q))):
        columns += [np.outer(wave, basis[:, j]).ravel() for j in range(3)]
matrix, target = np.array(columns).T, np.outer(field, root @ IDENT).ravel()
sol = np.linalg.lstsq(matrix, target, rcond=None)[0]
energy = 0.5 * np.sum((matrix @ sol - target)**2) / len(pts)
expected = sum(s*s/2 * y_formula(np.array(q)/np.linalg.norm(q), alloy)
               for q, s, _ in waves)
assert np.isclose(energy, expected, rtol=1e-9)
assert np.max(np.abs(sol[:6])) < 1e-9

# ---- Coherent spinodal temperatures at x = 1/2
t_chem = omega / (2 * KB)
t_spin = {name: (omega - w) / (2 * KB) for name, w in cost.items()}
phase = 2 * np.pi * np.arange(200) / 200


def wave_free_energy(t, n, size):
    """Mean free energy change when a small long wave is switched on."""
    x = 0.5 + size * np.cos(phase)
    mix = KB*t*(x*np.log(x) + (1-x)*np.log(1-x)) + omega*x*(1-x)
    flat = -KB*t*np.log(2) + omega/4
    elastic = eta**2 * y_direct(n, alloy) * vol * GPA_NM3 * size**2 / 2
    return np.mean(mix) - flat + elastic


for name, n in AXES.items():
    assert wave_free_energy(t_spin[name] + 5, n, 0.01) > 0
    assert wave_free_energy(t_spin[name] - 5, n, 0.01) < 0

# ---- Gradient energy from nearest-neighbour pairs on the fcc lattice
neigh = np.array([v for v in np.ndindex(3, 3, 3)]) - 1
neigh = neigh[np.sum(neigh**2, axis=1) == 2] * a_lat / 2
grad = omega * a_lat**2 / 6            # eV nm^2


def pair_factor(wave_number, n):
    return np.mean(np.cos(np.outer(wave_number, neigh @ n)), axis=1)


plane_x = 0.5 + 0.1*np.cos(2*np.pi*np.arange(40)/40)
near = (plane_x + np.roll(plane_x, 1) + np.roll(plane_x, -1)) / 3
k_plane = 2*np.pi / (40 * a_lat/2)
pair_energy = np.mean(plane_x * (1 - near))
assert np.isclose(pair_energy, 0.25
                  - pair_factor([k_plane], AXES["100"])[0]*0.005, rtol=1e-12)
for n in random_directions(5):
    curv = 2*omega*(1 - pair_factor([0.05], n)[0]) / 0.05**2
    assert np.isclose(curv, grad, rtol=1e-3)

# ---- Growth rates
drive = {m: 2*omega - 4*KB*temp - 2*w for m, w in cost.items()}
k_max = {m: np.sqrt(g / (2*grad)) for m, g in drive.items()}
diffusivity = diff_pre * np.exp(-diff_act/(KB*temp)) * 1e18    # nm^2/s
mobility = diffusivity * 0.25 / (KB*temp)
rate = {m: mobility * g**2 / (4*grad) for m, g in drive.items()}


def simulated_rate(wave_number, name):
    """Initial growth rate of a tiny wave in the full diffusion equation."""
    count = 400
    step = 2*np.pi / wave_number / count
    shape = np.cos(2*np.pi*np.arange(count)/count)
    x = 0.5 + 1e-4*shape

    def second(f):
        return (np.roll(f, 1) + np.roll(f, -1) - 2*f) / step**2
    mu = (KB*temp*np.log(x/(1-x)) + omega*(1-2*x) - grad*second(x)
          + 2*cost[name]*(x - 0.5))
    return 2*np.mean(mobility*second(mu)*shape) / 1e-4


for name in AXES:
    peak = simulated_rate(k_max[name], name)
    assert np.isclose(peak, rate[name], rtol=2e-3)
    assert peak > simulated_rate(0.9*k_max[name], name)
    assert peak > simulated_rate(1.1*k_max[name], name)


def lattice_peak(t, name):
    """Largest rate/mobility with discrete pair energy and hops."""
    kk = np.linspace(0.005, 7.5, 6000)
    gam = pair_factor(kk, AXES[name])
    force = 2*omega*gam - 4*KB*t - 2*cost[name]
    r = 12*(1 - gam)/a_lat**2 * force
    best = np.argmax(r)
    return r[best], kk[best]


t_near = t_spin["100"] - 10
assert np.isclose(lattice_peak(t_near, "100")[0],
                  (4*KB*10)**2/(4*grad), rtol=0.02)
lat = {name: lattice_peak(temp, name) for name in AXES}
assert lat["100"][0] > lat["110"][0] > lat["111"][0]


# ---- Neglected: composition-dependent moduli and mean film strain
def film_energy(ends, strain, size, lateral, count=40):
    """Least energy (GPa) of a clamped (001) film with a sine wave.

    lateral: wave along x in the film plane; otherwise along the normal z.
    """
    dev = size * np.cos(2*np.pi*np.arange(count)/count)
    mat, rhs = np.zeros((3*count, count + 1)), np.zeros(3*count)
    for i, d in enumerate(dev):
        c = [p + (q-p)*(0.5+d) for p, q in zip(*ends)]
        up = np.linalg.cholesky(stiffness(c)[:3, :3]).T
        rows = slice(3*i, 3*i + 3)
        fixed = np.array([strain, strain, 0.0]) - eta*d
        rhs[rows] = -up @ fixed
        if lateral:
            share = -np.ones(count)/count
            share[i] += 1
            mat[rows, :count] = np.outer(up[:, 0], share)
            mat[rows, count] = up[:, 2]
        else:
            mat[rows, i] = up[:, 2]
    s = np.linalg.lstsq(mat, rhs, rcond=None)[0]
    return 0.5*np.sum((mat @ s - rhs)**2)/count


def relative_cost(ends, strain, lateral):
    extra = (film_energy(ends, strain, amp, lateral)
             - film_energy(ends, strain, 0.0, lateral))
    return extra / (eta**2 * Y["100"] * amp**2/2)


for strain in (-film_strain, 0.0, film_strain):
    for lateral in (True, False):
        assert np.isclose(relative_cost((alloy, alloy), strain, lateral),
                          1.0, rtol=1e-7)


# ---- Neglected: relief of a lateral [100] wave at a free (001) surface
def surface_compliance(c):
    """Normal displacement times wave number per unit normal traction."""
    c11, c12, c44 = c
    b = c12 + c44
    roots = np.roots([c11*c44, 0, c11**2 + c44**2 - b**2, 0, c11*c44])
    p = roots[roots.imag > 0]
    ux, uz = -b*p, c11 + c44*p**2
    tractions = 1j*np.array([c44*(p*ux + uz), c12*ux + c11*p*uz])
    weights = np.linalg.solve(tractions, np.array([0, 1.0]))
    return -(uz @ weights).real


lam, mu_iso = 60.0, 40.0
near_iso = (lam + 2*mu_iso, lam, mu_iso*1.001)
plane_modulus = 4*mu_iso*(lam + mu_iso)/(lam + 2*mu_iso)
assert np.isclose(surface_compliance(near_iso), 2/plane_modulus, rtol=5e-3)
relief = Y["100"]*surface_compliance(alloy)/(2*k_max["100"]*thick)
assert relief > 0

sample = random_directions(20000)
excess = max(y_longitudinal(n, alloy)/y_formula(n, alloy) - 1 for n in sample)

# ---- Output
print(f"Zener ratios tested: {min(ratios)} to {max(ratios)}")
print("Rough inputs, C11 C12 C44 in GPa:")
for label, c in (("Au", gold), ("Pt", platinum), ("alloy", alloy)):
    print(f"  {label}: {c[0]:.0f} {c[1]:.0f} {c[2]:.0f}, A = {zener(c):.2f}")
print(f"misfit eta = {eta}, lattice parameter = {a_lat:.3f} nm")
print(f"omega = {omega} eV/atom, anneal = {temp:.0f} K")
print(f"film thickness = {thick:.0f} nm, wave amplitude = {amp}")
print(f"diffusion: {diff_pre:.0e} m^2/s, {diff_act} eV")
print(f"atomic volume = {vol:.4f} nm^3")
print(f"kB T at anneal = {KB*temp:.5f} eV")
for m in AXES:
    print(f"[{m}] Y = {Y[m]:.1f} GPa, v eta^2 Y = {1e3*cost[m]:.2f} meV/atom")
print(f"Y111/Y100 = {Y['111']/Y['100']:.3f}")
print(f"energy density [100] wave = {1e3*eta**2*Y['100']*amp**2/2:.3f} MPa")
print(f"energy density [111] wave = {1e3*eta**2*Y['111']*amp**2/2:.3f} MPa")
print(f"longitudinal formula, largest excess = {100*excess:.2f} %")
print(f"spinodal without strain = {t_chem:.0f} K")
for m in AXES:
    print(f"[{m}] coherent spinodal = {t_spin[m]:.0f} K")
print(f"gradient coefficient g = {grad:.5f} eV nm^2")
for m in AXES:
    print(f"[{m}] G = {drive[m]:.4f} eV, wavelength = "
          f"{2*np.pi/k_max[m]:.2f} nm")
    print(f"  growth rate = {rate[m]:.3f} 1/s, relative = "
          f"{rate[m]/rate['100']:.3f}")
# Formal extrapolation only: site disorder (rms about 0.08) ends linear
# growth long before 100-fold, so real selection of [100] is much weaker.
print(f"[100] if still linear: 100-fold in {np.log(100)/rate['100']:.1f} s")
print(f"[111] if still linear: {100**(rate['111']/rate['100']):.1f}-fold")
print("Neglected effects:")
for m in AXES:
    print(f"lattice sum [{m}]: wavelength {2*np.pi/lat[m][1]:.2f} nm, "
          f"relative rate {lat[m][0]/lat['100'][0]:.3f}")
print(f"lattice/continuum peak rate [100] = "
      f"{lat['100'][0]*mobility/rate['100']:.3f}")
print("[100]-type cost / uniform-moduli cost, varying moduli:")
for strain in (-film_strain, 0.0, film_strain):
    print(f"  film strain {100*strain:+.1f} %: lateral "
          f"{relative_cost((gold, platinum), strain, True):.3f}, vertical "
          f"{relative_cost((gold, platinum), strain, False):.3f}")
print(f"mean film stress at 0.2 % strain = {1e3*Y['100']*film_strain:.0f} MPa")
print(f"free-surface relief of lateral wave = {100*relief:.3f} %")
print(f"{100*softening:.0f} % softer moduli raise [100] spinodal by "
      f"{softening*cost['100']/(2*KB):.0f} K")
print("verified")
```

It prints:

```
Zener ratios tested: 0.3 to 8.0
Rough inputs, C11 C12 C44 in GPa:
  Au: 190 160 42, A = 2.80
  Pt: 350 250 76, A = 1.52
  alloy: 270 205 59, A = 1.82
misfit eta = -0.04, lattice parameter = 0.400 nm
omega = 0.26 eV/atom, anneal = 900 K
film thickness = 200 nm, wave amplitude = 0.1
diffusion: 1e-05 m^2/s, 2.35 eV
atomic volume = 0.0160 nm^3
kB T at anneal = 0.07756 eV
[100] Y = 163.7 GPa, v eta^2 Y = 26.16 meV/atom
[110] Y = 240.2 GPa, v eta^2 Y = 38.39 meV/atom
[111] Y = 262.8 GPa, v eta^2 Y = 41.99 meV/atom
Y111/Y100 = 1.605
energy density [100] wave = 1.310 MPa
energy density [111] wave = 2.102 MPa
longitudinal formula, largest excess = 6.71 %
spinodal without strain = 1509 K
[100] coherent spinodal = 1357 K
[110] coherent spinodal = 1286 K
[111] coherent spinodal = 1265 K
gradient coefficient g = 0.00693 eV nm^2
[100] G = 0.1575 eV, wavelength = 1.86 nm
  growth rate = 1.996 1/s, relative = 1.000
[110] G = 0.1330 eV, wavelength = 2.03 nm
  growth rate = 1.424 1/s, relative = 0.713
[111] G = 0.1258 eV, wavelength = 2.09 nm
  growth rate = 1.274 1/s, relative = 0.638
[100] if still linear: 100-fold in 2.3 s
[111] if still linear: 18.9-fold
Neglected effects:
lattice sum [100]: wavelength 1.83 nm, relative rate 1.000
lattice sum [110]: wavelength 1.99 nm, relative rate 0.713
lattice sum [111]: wavelength 2.04 nm, relative rate 0.638
lattice/continuum peak rate [100] = 1.000
[100]-type cost / uniform-moduli cost, varying moduli:
  film strain -0.2 %: lateral 1.036, vertical 0.901
  film strain +0.0 %: lateral 0.999, vertical 1.000
  film strain +0.2 %: lateral 0.962, vertical 1.098
mean film stress at 0.2 % strain = 327 MPa
free-surface relief of lateral wave = 0.165 %
20 % softer moduli raise [100] spinodal by 30 K
verified
```
